# Why force constants in silicon decay algebraically despite zero Born charges: a program that tests the result

```python
"""
Result under test: in the diamond structure Born charges vanish, but dynamical
quadrupoles s*Q*|epsilon_abc| (s=+1,-1 on the two sublattices) give
  C_NA(q) = 4 pi k/(Omega eps) * s s' Q^2 w_a w_b/q^2,  w=(qy qz, qz qx, qx qy)
  Phi(d)  = k/eps * s s' Q^2 D_a D_b (1/d),             D_x = d_y d_z, cyclic
so force constants decay as d^-5.
k: Coulomb constant times e^2; Omega: cell volume; eps: electronic permittivity.
The microscopic test lattice uses units a=1, e=1, k=1. Stretching a bond moves
charge from its ends to its centre; atoms also carry induced dipoles.
All charges are Gaussian clouds, so reciprocal sums converge without Ewald terms.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc

PI = np.pi


class Crystal:
    def __init__(self, cell, sites, bonds, sigma, eps, skew=0.0):
        self.cell = np.array(cell, float)
        self.sites = np.array(sites, float)
        self.bonds = np.array(bonds, float)
        self.sigma, self.skew = sigma, skew
        self.volume = abs(np.linalg.det(self.cell))
        self.recip = 2 * PI * np.linalg.inv(self.cell).T
        m = np.array(list(itertools.product(range(-8, 9), repeat=3)))
        G = m @ self.recip
        size = np.linalg.norm(G, axis=1)
        keep = size < 4.8 / sigma + 1.7 * 2 * PI
        self.G = G[keep][np.argsort(size[keep])]
        self.n = 3 * len(sites)
        # dipole stiffness that yields the requested permittivity
        V = self.coulomb(np.zeros((1, 3)), False)[0][0]
        row = V[self.n, self.n::3].real.sum()
        self.stiff = 4 * PI * len(sites) / (self.volume * (eps - 1)) - row
        assert self.stiff > 0

    def coulomb(self, q, macro):
        """Coulomb matrix of displacements and dipoles, and their G=0 charge."""
        K = q[:, None, :] + self.G[None]
        K2 = (K**2).sum(-1)
        cloud = np.exp(-K2 * self.sigma**2 / 2)
        na = len(self.sites)
        rho = np.zeros(K2.shape + (2 * na, 3), complex)
        for b in self.bonds:
            unit = b / np.linalg.norm(b)
            half = np.exp(-0.5j * (K @ b))
            charge = cloud * (half - (0.5 + self.skew)
                              - (0.5 - self.skew) * half**2)
            rho[:, :, 0] -= charge[..., None] * unit
            far = charge * np.exp(1j * (q @ b))[:, None]
            rho[:, :, na - 1] += far[..., None] * unit
        for k, site in enumerate(self.sites):
            phase = np.exp(-1j * (self.G @ site))
            rho[:, :, na + k] = -1j * K * (cloud * phase)[..., None]
        rho = rho.reshape(K2.shape + (2 * self.n,))
        v = np.where(K2 > 1e-16, 4 * PI / (self.volume * np.maximum(K2, 1e-16)), 0)
        if not macro:
            v[:, 0] = 0
        head = rho[:, 0].copy()
        rho *= np.sqrt(v)[..., None]
        return rho.conj().transpose(0, 2, 1) @ rho, head

    def response(self, q, macro=True):
        """Relaxed force-constant matrix, total G=0 charge, inverse permittivity."""
        q = np.atleast_2d(np.asarray(q, float))
        V, head = self.coulomb(q, macro)
        n = self.n
        M = V[:, n:, n:] + self.stiff * np.eye(n)
        S = np.linalg.solve(M, V[:, n:, :n])
        C = V[:, :n, :n] - V[:, :n, n:] @ S
        total = head[:, :n] - np.einsum('qi,qij->qj', head[:, n:], S)
        X = np.linalg.solve(M, head[:, n:].conj()[..., None])[..., 0]
        chi = np.einsum('qi,qi->q', head[:, n:], X).real
        q2 = np.maximum((q**2).sum(-1), 1e-16)
        return C, total, 1 - 4 * PI * chi / (self.volume * q2)

    def real_space(self, N, R):
        """Same-sublattice force constants at lattice vectors R, N^3 supercell."""
        R = np.array(R, float)
        phi = np.zeros((len(R), 3, 3))
        centred = range(-N // 2, N // 2)
        for m1 in range(N // 2 + 1):
            m = np.array([(m1, j, k) for j in centred for k in centred])
            q = m @ self.recip / N
            C = self.response(q)[0][:, :3, :3]
            weight = 1 if m1 in (0, N // 2) else 2
            phi += weight * np.einsum('qr,qab->rab', np.exp(-1j * (q @ R.T)), C).real
        return phi / N**3


def nonanalytic(q, Q, eps, volume, k=1.0):
    x, y, z = q
    w = Q * np.array([y * z, z * x, x * y])
    w = np.concatenate([w, -w])
    return 4 * PI * k / (volume * eps) * np.outer(w, w) / np.dot(q, q)


def tail_kernel(d, axis):
    """Diagonal element D_axis^2 (1/d)."""
    d = np.asarray(d, float)
    r = np.linalg.norm(d, axis=-1)
    i, j = [c for c in range(3) if c != axis]
    x2, y2 = d[..., i]**2, d[..., j]**2
    return 3 / r**5 - 15 * (x2 + y2) / r**7 + 105 * x2 * y2 / r**9


def dipole_kernel(d):
    """zz element of the dipole interaction, -d_z^2 (1/d)."""
    r = np.linalg.norm(d, axis=-1)
    return 1 / r**3 - 3 * d[..., 2]**2 / r**5


# ---- site symmetry: count invariant tensors from group characters
full, tetra = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        op = np.diag(signs) @ np.eye(3)[list(perm)]
        full.append(np.trace(op))
        if np.prod(signs) == 1:
            tetra.append(np.trace(op))
full, tetra = np.array(full), np.array(tetra)
count2, count3 = np.mean(tetra**2), np.mean(tetra**3)
count3_inv = np.mean(full**3)
assert np.allclose([count2, count3, count3_inv], [1, 1, 0])

# ---- closed form of the derivative kernel
X, Y, Z = sp.symbols('x y z', real=True)
expr = sp.diff(1 / sp.sqrt(X**2 + Y**2 + Z**2), X, 2, Y, 2)
point = (0.7, -1.1, 0.4)
direct = float(expr.subs(dict(zip((X, Y, Z), point))))
assert abs(direct - tail_kernel(point, 2)) < 1e-10 * max(1, abs(direct))

# ---- microscopic diamond lattice
eps_model = 12.0
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
sites = [[0, 0, 0], bonds[0]]
diamond = Crystal(fcc, sites, bonds, 0.17, eps_model)
h = 0.02
eye = np.eye(3)

eps_found = 1 / diamond.response(h * np.array([0.6, 0.0, 0.8]))[2][0]
assert abs(eps_found / eps_model - 1) < 5e-3   # finite-q error of order h^2


def born_row(crystal, q):
    """Born charges from the odd part of the charge at zero macroscopic field."""
    plus, minus = crystal.response(np.array([h * q, -h * q]), False)[1]
    return 1j * (plus - minus) / (2 * h)


def moment(crystal, q):
    """Second charge moment along q from the even part of the charge."""
    plus, minus = crystal.response(np.array([h * q, -h * q]), False)[1]
    return -(plus + minus).real / h**2


born_max = np.abs([born_row(diamond, e) for e in eye]).max()
quad = np.zeros((6, 3, 3))
for b in range(3):
    for c in range(3):
        quad[:, b, c] = (moment(diamond, eye[b] + eye[c]) - moment(diamond, eye[b])
                         - moment(diamond, eye[c])) / 2
Q_model = quad[0, 1, 2]
pattern = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    pattern[p] = 1
expected = Q_model * np.concatenate([pattern, -pattern])
assert abs(Q_model) > 1e-3
assert np.abs(quad - expected).max() < 2e-3 * abs(Q_model)
assert born_max < 1e-3 * abs(Q_model)

# ---- a true quadratic form obeys the parallelogram law
va, vb = np.array([1, 0.3, -0.2]), np.array([0.2, 0.7, 0.5])


def parallelogram(f):
    return f(va + vb) + f(va - vb) - 2 * f(va) - 2 * f(vb)


def second_order(q, macro):
    C = diamond.response(np.array([h * q, -h * q, 0 * q]), macro)[0]
    return ((C[0] + C[1]) / 2 - C[2]) / h**2


broken = parallelogram(lambda q: second_order(q, True))
without_field = parallelogram(lambda q: second_order(q, False))
predicted = parallelogram(lambda q: nonanalytic(q, Q_model, eps_model, diamond.volume))
scale = np.abs(predicted).max()
field_error = np.abs(broken - predicted).max() / scale
analytic_error = np.abs(without_field).max() / scale
rigid = np.abs(broken.reshape(2, 3, 2, 3).sum(axis=2)).max() / scale
assert field_error < 0.01 and analytic_error < 0.01 and rigid < 0.01

# ---- real-space tail, with the same periodic images on both sides
N = 24
steps = np.array([3, 4, 5, 6, 8])
R = steps[:, None] * np.array([0.5, 0.5, 0])
dist = np.linalg.norm(R, axis=1)
phi = diamond.real_space(N, R)
images = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ fcc * N


def extrapolate(r_near, r_far, d_near, d_far):
    """Remove a 1/d^2 correction from two ratios."""
    return (r_far * d_far**2 - r_near * d_near**2) / (d_far**2 - d_near**2)


ratio = {}
limit = {}
for axis in (0, 2):
    formula = np.array([tail_kernel(r + images, axis).sum() for r in R])
    ratio[axis] = phi[:, axis, axis] / (Q_model**2 / eps_model * formula)
    limit[axis] = extrapolate(ratio[axis][3], ratio[axis][4], dist[3], dist[4])
    # the remaining error is of order 1/d^4
    assert abs(limit[axis] - 1) < 0.05


def exponent(values, distances):
    return np.log(abs(values[1] / values[0])) / np.log(distances[1] / distances[0])


slope_quad = exponent(phi[[1, 3], 2, 2], dist[[1, 3]])
assert abs(slope_quad + 5) < 0.3

# ---- control: unequal bond ends restore Born charges and a dipole tail
polar = Crystal(fcc, sites, bonds, 0.17, eps_model, skew=0.5)
Z_polar = born_row(polar, eye[2])[2].real
Q_polar = (moment(polar, eye[0] + eye[1]) - moment(polar, eye[0])
           - moment(polar, eye[1]))[2] / 2
d_polar = np.array([5.0, 7.0])
R_polar = d_polar[:, None] * eye[2]
phi_all = polar.real_space(N, np.vstack([R_polar, R[[0, 2]]]))[:, 2, 2]
phi_polar, phi_near = phi_all[:2], phi_all[2:]
# a spherical image sum plus the uniform background of a field-free supercell
far = np.array(list(itertools.product(range(-5, 6), repeat=3))) @ fcc * N
far = far[np.linalg.norm(far, axis=1) < 2.8 * N]
background = -4 * PI / (3 * polar.volume * N**3)
periodic = np.array([dipole_kernel(r + far).sum() + background for r in R_polar])
isolated = dipole_kernel(R_polar)
strength = Z_polar**2 / eps_model
ratio_polar = phi_polar / (strength * periodic)
limit_polar = extrapolate(ratio_polar[0], ratio_polar[1], d_polar[0], d_polar[1])
slope_polar = exponent(phi_polar - strength * (periodic - isolated), d_polar)
slope_near = exponent(phi_near, dist[[0, 2]])
rival = (Q_polar / Z_polar)**2 * tail_kernel(R[0], 2) / dipole_kernel(R[0])
assert abs(Z_polar) > 0.01
assert abs(slope_polar + 3) < 0.5
assert abs(limit_polar - 1) < 0.08             # remaining 1/d^4 correction

# ---- control: simple cubic lattice, inversion at every site
# low permittivity and wide clouds are meant to limit the terms beyond d^-7,
# which still steepen the decay noticeably at this range
cubic = Crystal(eye, [[0, 0, 0]], eye, 0.40, 2.0)
phi_cubic = cubic.real_space(N, [[0, 0, 6], [0, 0, 8]])
slope_cubic = exponent(phi_cubic[:, 2, 2], np.array([6.0, 8.0]))
assert -8.0 < slope_cubic < -6.5

# ---- silicon-sized example: rough typical inputs
a_nm, eps_si, Q_bohr, phonon_meV = 0.543, 12.0, 13.0, 64.0
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
hartree = sc.physical_constants['Hartree energy in eV'][0]
k_coul = sc.e / (4 * PI * sc.epsilon_0) * 1e9
Q_nm = Q_bohr * bohr
volume = a_nm**3 / 4
mass = 28.0855 * sc.atomic_mass
omega = phonon_meV * 1e-3 * sc.e / sc.hbar
K_opt = mass * omega**2 / sc.e * 1e-18

print('Invariant rank-2 tensors at a Td site:', round(count2))
print('Invariant rank-3 tensors at a Td site:', round(count3))
print('Invariant rank-3 tensors at an Oh site:', round(abs(count3_inv)))
print('TOY LATTICE (length a, charge e; unit charge transfer per stretch)')
print(f'Permittivity from charge response: {eps_found:.3f}')
print(f'Largest Born charge: {born_max:.1e} e')
print(f'Dynamical quadrupole Q: {Q_model:.5f} e a')
print(f'Parallelogram violation, formula error: {field_error:.1e} (relative)')
print(f'Violation with macroscopic field removed: {analytic_error:.1e} (relative)')
print(f'Violation for rigid sublattice motion: {rigid:.1e} (relative)')
for s, d, r in zip(steps, dist, ratio[2]):
    print(f'Tail/formula, zz, [110], step {s}, d={d:.3f} a: {r:.4f}')
print(f'Extrapolated tail/formula, zz: {limit[2]:.4f}')
print(f'Extrapolated tail/formula, xx: {limit[0]:.4f}')
print(f'Decay exponent, diamond, steps 4 to 6: {slope_quad:.2f}')
print(f'Unequal bond ends: Born charge {Z_polar:.4f} e, Q {Q_polar:.4f} e a')
print(f'  exponent along [001], d=5 to 7 a: {slope_polar:.2f}')
print(f'  extrapolated tail/dipole formula: {limit_polar:.4f}')
print(f'  exponent along [110], steps 3 to 5: {slope_near:.2f}')
print(f'  quadrupole/dipole tail, [110], step 3: {rival:.3f}')
print(f'Decay exponent, inversion at sites, d=6 to 8 a: {slope_cubic:.2f}')
print('SILICON-SIZED EXAMPLE (rough typical inputs)')
print(f'Lattice constant: {a_nm:.3f} nm; permittivity: {eps_si:.0f}')
print(f'Quadrupole: {Q_bohr:.0f} e bohr = {Q_nm:.4f} e nm')
print(f'Coulomb constant times e^2: {k_coul:.4f} eV nm')
print(f'Primitive-cell volume: {volume:.5f} nm^3')
print(f'Optical phonon energy: {phonon_meV:.0f} meV')
print(f'Optical force constant M omega^2: {K_opt:.0f} eV/nm^2')
unit110 = np.array([1, 1, 0]) / np.sqrt(2)
print(f'Angular factor zz along [110]: {tail_kernel(unit110, 2):.2f}')
prefactor = k_coul * Q_nm**2 / eps_si
print(f'Tail prefactor k Q^2/eps: {prefactor:.5f} eV nm^3')
for s in (3, 6, 12):
    d = s * a_nm / np.sqrt(2)
    tail = prefactor * tail_kernel(d * unit110, 2)
    print(f'Tail zz at d={d:.3f} nm: {tail:.3e} eV/nm^2; /M omega^2: {tail/K_opt:.2e}')
q_size = 0.1 * 2 * PI / a_nm
print(f'Wavevector 0.1*(2 pi/a): {q_size:.4f} nm^-1')
for name, direction, pol in (('[100], z polarised', [1, 0, 0], [0, 0, 1]),
                             ('[110], z polarised', [1, 1, 0], [0, 0, 1]),
                             ('[111], longitudinal', [1, 1, 1], [1, 1, 1])):
    q = q_size * np.array(direction) / np.linalg.norm(direction)
    p = np.array(pol) / np.linalg.norm(pol)
    mode = np.concatenate([p, -p]) / np.sqrt(2)
    extra = mode @ nonanalytic(q, Q_nm, eps_si, volume, k_coul) @ mode
    shift = phonon_meV * (np.sqrt(1 + extra / K_opt) - 1)
    print(f'Optical shift {name}: {extra:.3f} eV/nm^2, {shift:.4f} meV')
print('NEGLECTED EFFECTS')
for density in (1e15, 1e18):
    debye = np.sqrt(eps_si * sc.epsilon_0 * sc.k * 300 / (density * 1e6 * sc.e**2))
    print(f'Debye length, 300 K, {density:.0e} cm^-3: {debye*1e9:.2f} nm')
C6 = 300.0
d = 3 * a_nm / np.sqrt(2)
vdw = 42 * C6 / (d / bohr)**8 * hartree / bohr**2
tail = prefactor * tail_kernel(d * unit110, 2)
print(f'Rough dispersion coefficient C6: {C6:.0f} hartree bohr^6')
print(f'Radial dispersion force constant at {d:.3f} nm: {vdw:.2e} eV/nm^2')
print(f'Radial dispersion/transverse (zz) quadrupole tail at {d:.3f} nm: {100*vdw/tail:.2f} percent')
assert vdw < tail
print('all assertions hold')
```

Printed output:

```
Invariant rank-2 tensors at a Td site: 1
Invariant rank-3 tensors at a Td site: 1
Invariant rank-3 tensors at an Oh site: 0
TOY LATTICE (length a, charge e; unit charge transfer per stretch)
Permittivity from charge response: 12.000
Largest Born charge: 7.2e-08 e
Dynamical quadrupole Q: -0.02030 e a
Parallelogram violation, formula error: 2.4e-04 (relative)
Violation with macroscopic field removed: 2.7e-04 (relative)
Violation for rigid sublattice motion: 2.2e-04 (relative)
Tail/formula, zz, [110], step 3, d=2.121 a: 1.3407
Tail/formula, zz, [110], step 4, d=2.828 a: 1.3226
Tail/formula, zz, [110], step 5, d=3.536 a: 1.2509
Tail/formula, zz, [110], step 6, d=4.243 a: 1.1734
Tail/formula, zz, [110], step 8, d=5.657 a: 1.0830
Extrapolated tail/formula, zz: 0.9667
Extrapolated tail/formula, xx: 0.9596
Decay exponent, diamond, steps 4 to 6: -5.29
Unequal bond ends: Born charge -0.2887 e, Q -0.0925 e a
  exponent along [001], d=5 to 7 a: -2.93
  extrapolated tail/dipole formula: 0.9993
  exponent along [110], steps 3 to 5: -4.02
  quadrupole/dipole tail, [110], step 3: 0.325
Decay exponent, inversion at sites, d=6 to 8 a: -7.55
SILICON-SIZED EXAMPLE (rough typical inputs)
Lattice constant: 0.543 nm; permittivity: 12
Quadrupole: 13 e bohr = 0.6879 e nm
Coulomb constant times e^2: 1.4400 eV nm
Primitive-cell volume: 0.04003 nm^3
Optical phonon energy: 64 meV
Optical force constant M omega^2: 2752 eV/nm^2
Angular factor zz along [110]: 14.25
Tail prefactor k Q^2/eps: 0.05679 eV nm^3
Tail zz at d=1.152 nm: 3.991e-01 eV/nm^2; /M omega^2: 1.45e-04
Tail zz at d=2.304 nm: 1.247e-02 eV/nm^2; /M omega^2: 4.53e-06
Tail zz at d=4.608 nm: 3.897e-04 eV/nm^2; /M omega^2: 1.42e-07
Wavevector 0.1*(2 pi/a): 1.1571 nm^-1
Optical shift [100], z polarised: 0.000 eV/nm^2, 0.0000 meV
Optical shift [110], z polarised: 11.936 eV/nm^2, 0.1386 meV
Optical shift [111], longitudinal: 15.915 eV/nm^2, 0.1848 meV
NEGLECTED EFFECTS
Debye length, 300 K, 1e+15 cm^-3: 130.94 nm
Debye length, 300 K, 1e+18 cm^-3: 4.14 nm
Rough dispersion coefficient C6: 300 hartree bohr^6
Radial dispersion force constant at 1.152 nm: 2.43e-03 eV/nm^2
Radial dispersion/transverse (zz) quadrupole tail at 1.152 nm: 0.61 percent
all assertions hold
```
